# Trivalent cerium fraction of a 5 nm ceria sphere

## Problem

A ceria particle in a polishing slurry is modelled as a sphere of outer diameter $D=5.0$ nm. Its core is stoichiometric CeO$_2$. Around the core lies one concentric reduced shell of thickness $t=0.30$ nm and uniform composition CeO$_{1.75}$.

(a) What fraction of all cerium ions in the particle is trivalent?

(b) How many Ce$^{3+}$ ions and how many missing oxygen ions does this represent, and what is the O/Ce ratio of the whole particle?

(c) How strongly does the answer to (a) depend on the shell thickness?

Treat oxygen as O$^{2-}$ and cerium as either Ce$^{3+}$ or Ce$^{4+}$. The particle is neutral and contains no hydrogen or other charged species. Take the number of cerium ions per unit volume to be the same in core and shell. For the counts in (b), use the fluorite structure, with four cerium ions per cubic cell, and a rough lattice constant $a=0.54$ nm.

## Hints

**Hint 1.** Separate chemistry from geometry. The composition tells you what fraction of the shell's cerium is trivalent. The thickness tells you what fraction of the particle's cerium lies in the shell.

**Hint 2.** Write the shell as CeO$_{2-d}$ and balance the charges for one cerium ion. How many electrons stay behind when a neutral oxygen atom leaves an oxide made of O$^{2-}$ ions?

**Hint 3.** The core is a sphere too. By how much does its *diameter* differ from that of the particle?

**Hint 4.** Before multiplying surface area by thickness, compare $t$ with the radius. The inner face of the shell has a smaller area than the outer face.

**Hint 5.** For the O/Ce ratio, count oxygen in core and shell separately. The result can be written in terms of the trivalent fraction alone.

## Full solution

### Step 1: composition of the shell

Let $d$ be the number of missing oxygen ions per cerium ion in the shell, so that CeO$_{2-d}$ is CeO$_{1.75}$ for $d=0.25$. Let $y$ be the fraction of the shell's cerium that is trivalent. The average positive charge per cerium ion is $3y+4(1-y)$, and the accompanying oxygen carries a negative charge of magnitude $2(2-d)$. Neutrality requires

$$3y+4(1-y)=2(2-d).$$

The left side is $4-y$ and the right side is $4-2d$. Therefore

$$y=2d.$$

The factor 2 has a direct meaning. An O$^{2-}$ ion that leaves as a neutral atom leaves two electrons behind, and each of them turns one Ce$^{4+}$ into Ce$^{3+}$. Since $y$ cannot exceed 1, the formula holds for $0\le d\le 1/2$. The upper end is CeO$_{1.5}$, that is, Ce$_2$O$_3$, in which all the cerium is trivalent. For the present shell,

$$y=2\times0.25=0.50.$$

Half of the shell's cerium is trivalent. Setting $y=d$ would overlook one of the two electrons and would halve the final answer, to 0.0796.

### Step 2: the shell's share of the volume

Let $R=D/2=2.50$ nm. The core has radius $R-t=2.20$ nm, so its share of the particle volume is

$$\frac{\tfrac{4}{3}\pi(R-t)^3}{\tfrac{4}{3}\pi R^3}=\left(1-\frac{t}{R}\right)^3=\left(1-\frac{2t}{D}\right)^3.$$

The 2 in the last form appears because the shell takes a thickness $t$ from both ends of a diameter. The shell occupies the remainder,

$$w=1-\left(1-\frac{2t}{D}\right)^3.$$

With $2t/D=0.60/5.0=0.12$,

$$w=1-0.88^3=1-0.6815=0.3185.$$

A shell that takes up 12% of the radius thus holds about 32% of the volume.

### Step 3: the trivalent fraction

Let $N$ be the number of cerium ions in the particle. Equal cation density means that the shell contains $wN$ of them. Of these, $ywN$ are trivalent, and the core contributes none. Dividing by $N$ gives

$$F=yw=2d\left[1-\left(1-\frac{2t}{D}\right)^3\right].$$

For the stated particle,

$$F=0.50\times0.3185=0.1593.$$

**Answer to (a):** about 16% of the cerium is trivalent.

This is a fraction of atoms. It is neither a mass fraction nor the fraction of a spectroscopic signal. The lattice constant has cancelled, because it fixes the total number of ions but not how they are divided between core and shell.

Two limits check the formula. When $t\to R$ the core vanishes, $w\to1$ and $F\to2d$, as it must for a uniformly reduced particle. For a thin shell, put $x=2t/D$ and expand the cube:

$$w=1-(1-x)^3=3x-3x^2+x^3.$$

To first order in $x$ this gives $w\approx3x=6t/D$, which is the outer surface area times $t$, divided by the volume. At fixed $t$ and $d$, the trivalent fraction of a large particle therefore falls as $1/D$.

At 5 nm the first-order form is already inaccurate. It gives $w\approx0.36$ and $F\approx0.180$, which is 13% above the full result. The largest omitted term is $-3x^2=-0.043$, and it describes the shrinking of the area with depth.

Reading 5 nm as the radius would be a larger error. That particle has a diameter of 10 nm, and the same shell gives it only $F=0.0847$.

### Step 4: ion counts and overall composition

The fluorite cell holds four cerium ions in a volume $a^3$, so the cation density is

$$n=\frac{4}{a^3}=\frac{4}{(0.54\ \text{nm})^3}=25.40\ \text{nm}^{-3}.$$

The sphere has volume $\tfrac43\pi R^3=65.45$ nm$^3$, of which 44.60 nm$^3$ is core and 20.85 nm$^3$ is shell. Hence

$$N=25.403\times65.45\approx1663,$$

$$N_{\rm shell}=25.40\times20.85\approx530,$$

$$N_{3+}=0.50\times530\approx265.$$

Each missing oxygen accounts for two Ce$^{3+}$ ions, so about 132 oxygen ions are missing. These are continuum averages, and the last digit should not be assigned to an individual particle.

For the overall composition, the core holds $2(N-N_{\rm shell})$ oxygen ions and the shell holds $(2-d)N_{\rm shell}$. Adding them,

$$N_{\rm O}=2N-2N_{\rm shell}+2N_{\rm shell}-d\,N_{\rm shell}=2N-d\,N_{\rm shell}.$$

Now divide by $N$ and use $F=2d\,N_{\rm shell}/N$, which means $d\,N_{\rm shell}/N=F/2$:

$$\frac{N_{\rm O}}{N}=2-\frac F2=2-0.0796=1.9204.$$

**Answer to (b):** there are about 265 Ce$^{3+}$ ions and 132 missing oxygen ions, and the whole particle has the composition CeO$_{1.92}$. A particle whose average composition is only 4% short of oxygen can thus carry a shell in which half the cerium is reduced.

### Step 5: sensitivity to the thickness

Differentiate $F$ at fixed $D$ and $d$. The derivative of $-(1-2t/D)^3$ with respect to $t$ is $3(1-2t/D)^2\times(2/D)$, so

$$\frac{\partial F}{\partial t}=\frac{12d}{D}\left(1-\frac{2t}{D}\right)^2.$$

With the present numbers,

$$\frac{\partial F}{\partial t}=\frac{12\times0.25}{5.0\ \text{nm}}\times0.88^2=0.46\ \text{nm}^{-1}.$$

An error of 0.05 nm in $t$ therefore moves $F$ by about 0.023. Inserting the changed thickness in the full formula gives $F=0.1355$ at 0.25 nm and $F=0.1820$ at 0.35 nm. The downward change is slightly larger than the upward one because the inner face of the shell has a smaller area the deeper it lies, so the slope decreases as $t$ grows.

**Answer to (c):** an uncertainty of 0.05 nm, small on the atomic scale, changes the fraction by 14 to 15% of its value. With such an uncertainty in the thickness, the trivalent fraction lies between about 14% and 18%, and further digits of $F$ describe only the model with $t$ exactly 0.30 nm.

### Does a continuous shell make sense at this thickness?

The spacing of cerium layers along the [111] direction of fluorite is $a/\sqrt3=0.312$ nm. The specified shell is therefore about one cerium layer thick, and the use of volumes to count ions needs support.

If a sphere is placed at random on a lattice, the mean number of lattice sites in any part of it equals the site density times the volume of that part. The ratio of the mean counts must then equal $w$. Counting cerium sites in a 5 nm sphere for 400 random placements gave a shell share of 0.3185, with a sampling uncertainty of a few units in the last digit, in agreement with the formula.

Individual placements differ. With the trivalent fraction of the shell held at 0.50, the standard deviation of $F$ from one placement to another was about 0.002, or about 1% of $F$. For a typical random placement, the discreteness of the lattice therefore matters less than an uncertainty of 0.05 nm in the thickness. Special placements can deviate much more. In a sphere centred exactly on a cerium ion, many sites lie at the same distance from the centre, and whole groups of them fall on one side of the shell boundary together. That sphere holds 1601 cerium ions, 444 of them in the shell, so $F=0.139$. This is 13% below the continuum value, comparable to the effect of a 0.05 nm change in thickness. All of this refers to a spherical boundary. Flat facets behave differently, as noted below.

### How far the model is from a real slurry particle

Ceria abrasive particles can be much larger than 5 nm. The shell thickness and composition here are round values chosen for a strongly reduced surface, not measurements of a particular slurry. For larger particles with the same shell, $F$ falls towards the $1/D$ law. Real particles also depart from the model in shape, size distribution and surface chemistry. The estimates below change one feature at a time and leave the other settings fixed. Percentages are relative to $F=0.1593$.

**Shape.** Small ceria crystals tend to have facets. Take a regular octahedron of the same volume as an example, and measure the shell inward from its faces. If $\rho$ is the distance from the centre to a face, its volume is $4\sqrt3\,\rho^3$. Equating this to $\tfrac43\pi R^3$ gives

$$\rho=R\left(\frac{\pi}{3\sqrt3}\right)^{1/3}=2.114\ \text{nm}.$$

Moving every face inward by $t$ leaves a smaller octahedron of the same shape, so the core share is $(1-t/\rho)^3$. The result is $F=0.1841$, an increase of 16%. The octahedron has more surface than the sphere for the same volume. This number is an average over placements on the lattice. If the faces are (111) planes, they are parallel to the cerium layers, and whole layers enter or leave the shell together. The standard deviation of $F$ between random placements is then about 0.011, roughly six times that of the sphere. Closed octahedra with 13 and 14 cerium ions per edge, whose outermost layer is taken as the shell, give $F=0.197$ and $0.185$.

**Size distribution.** Suppose the diameters follow a log-normal distribution with number median 5 nm and logarithmic width $\sigma=0.15$. If all ions are pooled, the fraction is

$$F_{\rm pool}=2d\left[1-\frac{\langle(D-2t)^3\rangle}{\langle D^3\rangle}\right]=0.1512,$$

a decrease of 5%. Large particles contribute more cerium to the pool, and a smaller part of it lies in their shells. The size and sign of the change depend on which average diameter is 5 nm. A number mean of 5 nm gives 0.1527, and a volume-weighted median of 5 nm gives 0.1604, slightly above the value for a single size.

**Hydrogen.** A particle in water can carry hydroxyl groups. With $h$ hydrogen ions per shell cerium, the charge balance becomes $4-y+h=4-2d$, so $y=2d+h$. At fixed oxygen content, $h=0.10$ raises $y$ to 0.60 and $F$ to 0.1911, an increase of 20%. Uptake of whole water molecules is different. Adding $m$ molecules per cerium changes $d$ to $d-m$ and $h$ to $h+2m$, and then

$$2(d-m)+h+2m=2d+h.$$

The trivalent fraction is unchanged, although the oxygen content has risen. An oxygen-to-cerium ratio measured on a wet surface therefore cannot be converted to $y$ without knowing the hydrogen content.

**Reduction of the core.** If a fraction $y_{\rm c}$ of the core's cerium is trivalent, it adds $y_{\rm c}(1-w)$ to $F$. For $y_{\rm c}=0.01$ the addition is 0.0068, and $F$ becomes 0.1661, an increase of 4%. The core is lightly reduced in this case, but it holds two thirds of the cerium.

**Comparison with photoemission.** X-ray photoemission does not weight all ions equally. Let an electron from a cerium ion travel a distance $\ell$ inside the particle on its way to the detector, and let its chance of escape be $e^{-\ell/\lambda}$. The apparent fraction is then

$$F_{\rm app}=y\,\frac{\int_{\rm shell}e^{-\ell/\lambda}\,dV}{\int_{\rm particle}e^{-\ell/\lambda}\,dV}.$$

For $\lambda\to\infty$ all weights become 1 and $F_{\rm app}=F$. For $\lambda\to0$ only the outermost material is seen and $F_{\rm app}=y$. With a rough $\lambda=1.2$ nm, an isolated sphere and a distant detector in one direction, the integrals give $F_{\rm app}=0.2355$. This is 48% above the true atomic fraction of the same particle. The chosen $\lambda$ is of the size expected for Ce 3d electrons of about 600 eV, and the result depends on it: $F_{\rm app}=0.252$ for $\lambda=1.0$ nm and $0.202$ for $\lambda=2.0$ nm. Before a photoemission value is compared with $F$, it has to be corrected for this weighting.

## Variation 1: the reduced shell has expanded

*Ce$^{3+}$ is larger than Ce$^{4+}$, and a reduced lattice expands. Let the shell's lattice be 2.5% longer in every direction than the core's, a rough value for free expansion. The diameter of 5.0 nm and the thickness of 0.30 nm are measured on the expanded particle. What is $F$?*

Let $q$ be the cation density of the shell divided by that of the core. A linear expansion $e$ increases the volume per ion by $(1+e)^3$, so

$$q=(1+e)^{-3}=1.025^{-3}=0.9286.$$

In units of the core density times the particle volume, the shell holds $qw$ cations and the core holds $1-w$. Therefore

$$F=y\,\frac{qw}{qw+1-w}.$$

The shell term is $qw=0.9286\times0.3185=0.2958$, and

$$F=0.50\times\frac{0.2958}{0.2958+0.6815}=0.1513.$$

This is 5% below the result for equal densities. The size of the change can be understood by differentiating $\ln F=\ln y+\ln(qw)-\ln(qw+1-w)$ with respect to $q$ and setting $q=1$:

$$\left.\frac{\partial\ln F}{\partial q}\right|_{q=1}=1-w.$$

The density falls by 7%, but $F$ falls by only about $0.68\times7\%\approx5\%$, since the total number of cations falls as well. Counting sites on a stretched lattice in the shell and an unstretched one in the core also gave 0.1513.

The correction depends on when the lengths were measured. If $D$ and $t$ refer to the particle before reduction, the shell's share of the cerium was $w$ at that time. Removing oxygen removes no cerium, and if no cerium crosses the boundary the share is still $w$. The formula with $q=1$ then applies, however much the shell expands afterwards. A shell strained by its core does not expand freely and needs its own value of $q$.

## Variation 2: the reduction fades with depth

*Replace the sharp shell by a trivalent fraction that decays from the surface as $y(r)=y_0e^{-(R-r)/t}$, with $y_0=0.50$, $t=0.30$ nm and uniform cation density. What is $F$?*

On a flat surface the two profiles would contain the same amount of Ce$^{3+}$ per area, because $\int_0^\infty y_0e^{-z/t}\,dz=y_0t$. On a sphere they do not. Average $y(r)$ over the volume, using the scaled depth $s=(R-r)/R$ and $\tau=t/R=0.12$:

$$F=\frac{3}{R^3}\int_0^R y(r)\,r^2\,dr=3y_0\int_0^1(1-s)^2e^{-s/\tau}\,ds.$$

Call the last integral $I$. Integration by parts gives

$$I=\tau-2\tau\int_0^1(1-s)e^{-s/\tau}\,ds.$$

A second integration by parts gives

$$\int_0^1(1-s)e^{-s/\tau}\,ds=\tau-\tau\int_0^1e^{-s/\tau}\,ds=\tau-\tau^2\left(1-e^{-1/\tau}\right).$$

Inserting this in $I$,

$$F=3y_0\left[\tau-2\tau^2+2\tau^3\left(1-e^{-1/\tau}\right)\right].$$

The exponential is negligible here, and

$$F=1.50\times(0.12-0.0288+0.0035)=0.1420.$$

This is 11% below the sharp-shell value. In the same notation the sharp shell gives $3y_0[\tau-\tau^2+\tau^3/3]$, so the leading terms agree and the difference begins at second order. The area at scaled depth $s$ is reduced by the factor $(1-s)^2\approx1-2s$. The mean depth of the Ce$^{3+}$ on a flat surface is $t$ for the exponential profile and $t/2$ for the sharp shell, so the fading profile loses twice as much to curvature at this order. A thickness taken from a flat film therefore does not fix $F$ for a 5 nm sphere until the depth profile is also given.

The numerical output below lists the main values used on this sheet.

## Computed results

```
outer diameter D = 5.0 nm
shell thickness t = 0.30 nm
shell oxygen deficit d = 0.25 per Ce
shell O/Ce ratio = 1.75
rough lattice constant = 0.54 nm
spacing of (111) Ce layers = 0.312 nm
core radius = 2.20 nm
sphere volume = 65.45 nm^3
core volume = 44.60 nm^3
shell volume = 20.85 nm^3
core volume share = 0.6815
shell volume share w = 0.3185
Ce3+ fraction in shell y = 0.50
RESULT Ce3+ fraction F = 0.1593 = 15.9 %
O/Ce ratio of whole particle = 1.9204
Ce density = 25.40 per nm^3
Ce ions in particle = 1663
Ce ions in shell = 530
Ce3+ ions = 265
missing oxygen ions = 132
shell share from site counting = 0.3185
single-particle scatter of F (std) = 0.0019
input: shell linear expansion = 2.5 %
density ratio q with expansion = 0.9286
F with expansion, site counting = 0.1513
input: log-normal width = 0.15
input: core Ce3+ fraction = 0.01
input: H per shell Ce = 0.10
input: attenuation length = 1.2 nm
octahedron inradius = 2.114 nm
F in each case, and change relative to RESULT:
  error: flat shell 6t/D: 0.1800 (+13.0 %)
  error: 5 nm taken as radius: 0.0847 (-46.8 %)
  error: y = d: 0.0796 (-50.0 %)
  shell expanded: 0.1513 (-5.0 %)
  t smaller by 0.05 nm: 0.1355 (-14.9 %)
  t larger by 0.05 nm: 0.1820 (+14.3 %)
  exponential profile: 0.1420 (-10.9 %)
  spread of diameters: 0.1512 (-5.1 %)
  octahedron, equal volume: 0.1841 (+15.6 %)
  Ce3+ in core: 0.1661 (+4.3 %)
  hydrogen in shell: 0.1911 (+20.0 %)
  photoemission, apparent: 0.2355 (+47.9 %)
```
